# Band alignment and carrier confinement in strained silicon on relaxed Si0.7Ge0.3: a numerical check

```python
"""Band alignment of strained Si on relaxed (001) Si0.7Ge0.3, model-solid theory.
Result under test: the Si conduction edge AND the Si valence edge both lie below
those of the alloy, so electrons stay in Si and holes stay in SiGe.
Symbols: e_par, e_perp = in-plane and growth-axis strain of Si; av, ac = hydrostatic
potentials; b = valence shear potential; xi_u = valley shear potential;
so = spin-orbit splitting; dEc, dEv = alloy edge minus Si edge.
Energies in eV, lengths in nm, unless a label says otherwise.
All material parameters are supplied, rough typical values near 300 K.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

x = 0.30
a_si, a_ge = 0.5431, 0.5658
c11, c12 = 166.0, 64.0                    # GPa
eav_si, eav_ge = -7.03, -6.35
av_si, av_ge = 2.46, 1.24
so_si, so_ge = 0.044, 0.296
b_si, ac_si, xi_u = -2.35, 4.18, 9.16
gap_si, gap_alloy = 1.12, 1.01
m_e, m_hh, m_lh = 0.92, 0.27, 0.17        # growth-axis masses / free mass
L_si, L_cap = 6.0, 6.0
temperature, eps_r, sheet_cm2 = 300.0, 11.7, 1e11
bowing = 0.0027                           # nm, a = linear - bowing*x*(1-x)
K = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2


def valence_formula(so, delta):
    root = 0.5 * np.sqrt(so**2 + so * delta + 2.25 * delta**2)
    return (so / 3 - delta / 2, -so / 6 + delta / 4 + root,
            -so / 6 + delta / 4 - root)


def silicon_edges(e_par):
    e_perp = -2 * c12 / c11 * e_par
    trace = 2 * e_par + e_perp
    delta = 2 * b_si * (e_perp - e_par)
    average = eav_si + av_si * trace
    hh, lh, split = [average + s for s in valence_formula(so_si, delta)]
    mean_c = eav_si + so_si / 3 + gap_si + ac_si * trace
    shear = 2 / 3 * xi_u * (e_perp - e_par)
    return dict(e_perp=e_perp, trace=trace, delta=delta, average=average,
                hh=hh, lh=lh, split=split, ev=max(hh, lh),
                c2=mean_c + shear, c4=mean_c - shear / 2,
                ec=min(mean_c + shear, mean_c - shear / 2))


def alloy_edges(a):
    average = ((1 - x) * (eav_si + 3 * av_si * (a - a_si) / a_si)
               + x * (eav_ge + 3 * av_ge * (a - a_ge) / a_ge))
    so = (1 - x) * so_si + x * so_ge
    ev = average + so / 3
    return dict(average=average, so=so, ev=ev, ec=ev + gap_alloy)


a_alloy = (1 - x) * a_si + x * a_ge
e_par = a_alloy / a_si - 1
si, al = silicon_edges(e_par), alloy_edges(a_alloy)
dEc, dEv = al["ec"] - si["ec"], al["ev"] - si["ev"]

# Elastic relaxation: minimize the strain energy density directly.
energy = lambda p: (0.5 * c11 * (2 * e_par**2 + p**2)
                    + c12 * (e_par**2 + 2 * e_par * p))
relaxed = minimize_scalar(energy, bracket=(-0.03, 0.03)).x
assert abs(relaxed - si["e_perp"]) < 1e-6
assert abs((1 + e_par)**2 * (1 + relaxed) - 1 - si["trace"]) < 2e-4

# Valence bands: six-band matrix from angular-momentum operators.
r2 = np.sqrt(2)
lp = np.array([[0, r2, 0], [0, 0, r2], [0, 0, 0]], complex)
sp = np.array([[0, 1], [0, 0]], complex)
Lop = [(lp + lp.T) / 2, (lp - lp.T) / 2j, np.diag([1, 0, -1]).astype(complex)]
Sop = [(sp + sp.T) / 2, (sp - sp.T) / 2j, np.diag([0.5, -0.5]).astype(complex)]
L6 = [np.kron(m, np.eye(2)) for m in Lop]
S6 = [np.kron(np.eye(3), m) for m in Sop]
J6 = [l + s for l, s in zip(L6, S6)]
J2 = sum(j @ j for j in J6)


def valence_matrix(strain):
    h = av_si * sum(strain) * np.eye(6, dtype=complex)
    for l, s, e in zip(L6, S6, strain):
        h += -3 * b_si * e * (l @ l - 2 / 3 * np.eye(6))
        h += 2 * so_si / 3 * l @ s
    return h


for test_strain in (e_par, 0.004, -0.01):
    ref = silicon_edges(test_strain)
    levels = np.linalg.eigvalsh(
        valence_matrix([test_strain, test_strain, ref["e_perp"]])) + eav_si
    expected = np.sort(np.repeat([ref["hh"], ref["lh"], ref["split"]], 2))
    assert np.allclose(levels, expected, atol=1e-10)
vecs = np.linalg.eigh(valence_matrix([e_par, e_par, relaxed]))[1]
mean = lambda op, v: np.vdot(v, op @ v).real
jz2 = J6[2] @ J6[2]
assert abs(mean(jz2, vecs[:, 5]) - 0.25) < 1e-8     # light hole on top
assert abs(mean(jz2, vecs[:, 3]) - 2.25) < 1e-8     # heavy hole next
weight_j32 = (mean(J2, vecs[:, 5]) - 0.75) / 3

# Conduction valleys: tensor form for all six valley directions.
tensor = np.diag([e_par, e_par, relaxed])
xi_d = ac_si - xi_u / 3
valleys = [eav_si + so_si / 3 + gap_si + xi_d * np.trace(tensor)
           + xi_u * n @ tensor @ n for n in np.vstack([np.eye(3), -np.eye(3)])]
assert np.allclose(np.sort(valleys), [si["c2"]] * 2 + [si["c4"]] * 4, atol=1e-5)

# Alignment, and the role of strain against hypothetical unstrained Si.
assert dEc > 0 and dEv > 0
free = silicon_edges(0.0)
dEc_free, dEv_free = al["ec"] - free["ec"], al["ev"] - free["ev"]
assert dEc > dEc_free > 0 and dEv_free > dEv


def bound_state(mass, barrier, width, wall):
    """Ground level, inside probability, k, kappa; wall=True: hard wall one side."""
    k0 = np.sqrt(mass * barrier / K)
    kap = lambda k: np.sqrt(max(k0**2 - k**2, 0.0))
    if wall:
        f = lambda k: k * np.cos(k * width) + kap(k) * np.sin(k * width)
        k = brentq(f, np.pi / (2 * width), min(np.pi / width, k0 * (1 - 1e-12)))
        inside = width / 2 - np.sin(2 * k * width) / (4 * k)
        outside = np.sin(k * width)**2 / (2 * kap(k))
    else:
        f = lambda k: k * np.sin(k * width / 2) - kap(k) * np.cos(k * width / 2)
        k = brentq(f, 1e-9, min(np.pi / width, k0))
        inside = width / 2 + np.sin(k * width) / (2 * k)
        outside = np.cos(k * width / 2)**2 / kap(k)
    return K * k**2 / mass, inside / (inside + outside), k, kap(k)


def grid_state(mass, barrier, width, wall, h):
    left = 0 if wall else round(10 / h)
    right = left + round(width / h)
    i = np.arange(1, right + round(25 / h))
    inside = ((i > left) & (i < right)) + 0.5 * ((i == left) | (i == right))
    t = K / (mass * h**2)
    val, vec = eigh_tridiagonal(barrier * (1 - inside) + 2 * t,
                                -t * np.ones(len(i) - 1),
                                select="i", select_range=(0, 0))
    return val[0], np.sum(inside * vec[:, 0]**2) / np.sum(vec[:, 0]**2)


barrier_hh, barrier_lh = al["ev"] - si["hh"], al["ev"] - si["lh"]
cases = {"electron": (m_e, dEc, L_si, False),
         "heavy hole": (m_hh, barrier_hh, L_cap, True),
         "light hole": (m_lh, barrier_lh, L_cap, True)}
states, grid_shift = {}, 0.0
for name, args in cases.items():
    states[name] = bound_state(*args)
    coarse, fine = grid_state(*args, 0.02), grid_state(*args, 0.01)
    grid_shift = max(grid_shift, abs(fine[0] - coarse[0]))
    assert abs(fine[0] - states[name][0]) < 2e-5     # grid error, order h^2
    assert abs(fine[1] - states[name][1]) < 2e-4
    assert states[name][1] > 0.9
assert states["heavy hole"][0] < states["light hole"][0]

# Hole escape from the cap through the Si layer: formula against resonance pole.
mp.mp.dps = 40


def lifetime_formula(name):
    mass, barrier, width, _ = cases[name]
    e1, _, k, kap = states[name]
    trans = 1 / (1 + ((k**2 + kap**2) / (2 * k * kap) * np.sinh(kap * L_si))**2)
    speed = const.hbar * k * 1e9 / (mass * const.m_e)
    return trans, (2 * width + 2 / kap) * 1e-9 / (speed * trans)


def lifetime_pole(name):
    mass, barrier, width, _ = cases[name]

    def mismatch(e):
        k = mp.sqrt(mass * e / K)
        q = mp.sqrt(mass * (barrier - e) / K)
        p, d = mp.sin(k * width), k * mp.cos(k * width)
        th = mp.tanh(q * L_si)
        return (p * q * th + d) - 1j * k * (p + d / q * th)
    e1 = mp.mpf(states[name][0])
    pole = mp.findroot(mismatch, (e1, e1 * (1 + mp.mpf("1e-4"))),
                       solver="secant", tol=1e-40, maxsteps=60)
    return const.hbar / const.e / float(-2 * mp.im(pole))


escape = {}
for name in ("heavy hole", "light hole"):
    escape[name] = lifetime_formula(name)
    assert abs(lifetime_pole(name) / escape[name][1] - 1) < 0.03  # weak-leak limit

# Sizes of neglected effects.
kT = const.k * temperature / const.e
a_bow = a_alloy - bowing * x * (1 - x)
si_bow, al_bow = silicon_edges(a_bow / a_si - 1), alloy_edges(a_bow)
dEc_bow, dEv_bow = al_bow["ec"] - si_bow["ec"], al_bow["ev"] - si_bow["ev"]
assert dEc_bow > 0 and dEv_bow > 0
field = const.e * sheet_cm2 * 1e4 / (eps_r * const.epsilon_0)      # V/m
drop = field * L_si * 1e-9
sheet_limit = sheet_cm2 * dEv / drop
burgers, nu = a_si / np.sqrt(2), c12 / (c11 + c12)
# Misfit force minus line tension of a 60-degree dislocation, common factor removed.
force = lambda h: (2 * (1 + nu) * h * e_par * 0.5
                   - burgers * (1 - nu / 4) / (4 * np.pi) * (np.log(h / burgers) + 1))
h_crit = brentq(force, burgers, 100)
assert L_si < h_crit

print(f"Ge fraction {x:.2f}; lattice Si {a_si:.4f}, Ge {a_ge:.4f} nm")
print(f"C11 {c11:.0f}, C12 {c12:.0f} GPa")
print(f"valence average: Si {eav_si:.2f}, Ge {eav_ge:.2f} eV")
print(f"a_v: Si {av_si:.2f}, Ge {av_ge:.2f} eV; b Si {b_si:.2f} eV")
print(f"spin-orbit splitting: Si {so_si:.3f}, Ge {so_ge:.3f} eV")
print(f"a_c Si {ac_si:.2f} eV; Xi_u Si {xi_u:.2f} eV")
print(f"gap: unstrained Si {gap_si:.2f}, relaxed alloy {gap_alloy:.2f} eV")
print(f"masses/m0: electron {m_e:.2f}, heavy {m_hh:.2f}, light hole {m_lh:.2f}")
print(f"thickness: Si {L_si:.1f}, alloy cap {L_cap:.1f} nm")
print(f"alloy lattice constant {a_alloy:.5f} nm")
print(f"Si in-plane strain {100*e_par:.3f} %, growth-axis {100*si['e_perp']:.3f} %")
print(f"Si volume change {100*si['trace']:.3f} %")
print(f"alloy valence average {al['average']:.4f} eV")
print(f"  of which component-strain term "
      f"{al['average']-(1-x)*eav_si-x*eav_ge:.4f} eV")
print(f"alloy spin-orbit splitting {al['so']:.4f} eV")
print(f"alloy edges: Ev {al['ev']:.4f}, Ec {al['ec']:.4f} eV")
print(f"strained Si valence average {si['average']:.4f} eV")
print(f"valence shear energy delta {si['delta']:.4f} eV")
print(f"Si light hole {si['lh']:.4f}, heavy hole {si['hh']:.4f} eV")
print(f"Si split-off edge {si['split']:.4f} eV")
print(f"unstrained Si edges: Ev {free['ev']:.4f}, Ec {free['ec']:.4f} eV")
print(f"Si conduction hydrostatic shift {ac_si*si['trace']:.4f} eV")
print(f"Si two-valley shear shift {2/3*xi_u*(si['e_perp']-e_par):.4f} eV")
print(f"Si two-valley edge {si['c2']:.4f}, four-valley edge {si['c4']:.4f} eV")
print(f"offsets: dEc {dEc:.4f} eV, dEv {dEv:.4f} eV")
print(f"offsets, hypothetical unstrained Si: dEc {dEc_free:.4f}, "
      f"dEv {dEv_free:.4f} eV")
print(f"strained Si gap {si['ec']-si['ev']:.4f} eV")
print(f"gap across interface {si['ec']-al['ev']:.4f} eV")
print(f"hole barriers: heavy {barrier_hh:.4f}, light {barrier_lh:.4f} eV")
for name, (level, inside, k, kap) in states.items():
    print(f"{name}: level {1000*level:.2f} meV, probability in its layer {inside:.4f}")
    print(f"  k {k:.4f} /nm, kappa {kap:.4f} /nm")
print(f"largest level shift, grid 0.02 to 0.01 nm: {1000*grid_shift:.5f} meV")
print(f"indirect transition with confinement "
      f"{si['ec']-al['ev']+states['electron'][0]+states['heavy hole'][0]:.4f} eV")
for name, (trans, tau) in escape.items():
    print(f"{name} escape: transmission {trans:.2e}, lifetime {tau*1e12:.3g} ps")
print(f"J=3/2 weight of top Si valence state {weight_j32:.3f}")
print(f"thermal energy at {temperature:.0f} K: {1000*kT:.2f} meV")
print(f"Boltzmann factors: electron {np.exp(-dEc/kT):.2e}, hole {np.exp(-dEv/kT):.2e}")
print(f"lattice bowing parameter {bowing:.4f} nm; strain then "
      f"{100*(a_bow/a_si-1):.3f} %")
print(f"offsets with bowing: dEc {dEc_bow:.4f}, dEv {dEv_bow:.4f} eV")
print(f"sheet density {sheet_cm2:.0e} /cm2, relative permittivity {eps_r:.1f}")
print(f"its field {field*1e-8:.4f} MV/cm, drop across Si {1000*drop:.2f} meV")
print(f"sheet density whose drop equals dEv {sheet_limit:.2e} /cm2")
print(f"critical Si thickness, force balance {h_crit:.2f} nm")
print("all assertions hold")
```

Running it gives:

```
Ge fraction 0.30; lattice Si 0.5431, Ge 0.5658 nm
C11 166, C12 64 GPa
valence average: Si -7.03, Ge -6.35 eV
a_v: Si 2.46, Ge 1.24 eV; b Si -2.35 eV
spin-orbit splitting: Si 0.044, Ge 0.296 eV
a_c Si 4.18 eV; Xi_u Si 9.16 eV
gap: unstrained Si 1.12, relaxed alloy 1.01 eV
masses/m0: electron 0.92, heavy 0.27, light hole 0.17
thickness: Si 6.0, alloy cap 6.0 nm
alloy lattice constant 0.54991 nm
Si in-plane strain 1.254 %, growth-axis -0.967 %
Si volume change 1.541 %
alloy valence average -6.7926 eV
  of which component-strain term 0.0334 eV
alloy spin-orbit splitting 0.1196 eV
alloy edges: Ev -6.7527, Ec -5.7427 eV
strained Si valence average -6.9921 eV
valence shear energy delta 0.1044 eV
Si light hole -6.8852, heavy hole -7.0296 eV
Si split-off edge -7.0614 eV
unstrained Si edges: Ev -7.0153, Ec -5.8953 eV
Si conduction hydrostatic shift 0.0644 eV
Si two-valley shear shift -0.1356 eV
Si two-valley edge -5.9665, four-valley edge -5.7631 eV
offsets: dEc 0.2238 eV, dEv 0.1325 eV
offsets, hypothetical unstrained Si: dEc 0.1526, dEv 0.2626 eV
strained Si gap 0.9187 eV
gap across interface 0.7862 eV
hole barriers: heavy 0.2769, light 0.1325 eV
electron: level 8.67 meV, probability in its layer 0.9951
  k 0.4576 /nm, kappa 2.2794 /nm
heavy hole: level 30.77 meV, probability in its layer 0.9875
  k 0.4670 /nm, kappa 1.3207 /nm
light hole: level 40.63 meV, probability in its layer 0.9367
  k 0.4258 /nm, kappa 0.6404 /nm
largest level shift, grid 0.02 to 0.01 nm: 0.00039 meV
indirect transition with confinement 0.8256 eV
heavy hole escape: transmission 2.07e-07, lifetime 3.26e+05 ps
light hole escape: transmission 1.56e-03, lifetime 33.4 ps
J=3/2 weight of top Si valence state 0.773
thermal energy at 300 K: 25.85 meV
Boltzmann factors: electron 1.74e-04, hole 5.93e-03
lattice bowing parameter 0.0027 nm; strain then 1.150 %
offsets with bowing: dEc 0.2114, dEv 0.1377 eV
sheet density 1e+11 /cm2, relative permittivity 11.7
its field 0.0155 MV/cm, drop across Si 9.28 meV
sheet density whose drop equals dEv 1.43e+12 /cm2
critical Si thickness, force balance 6.90 nm
all assertions hold
```
